# Complex surface decay and oscillating hybridization gap in topological-insulator films: a program that tests the result

```python
"""
Result under test: for a film of thickness L with hard walls and
    h = (-M + B k^2) tau_z + A k tau_x,   k = -i d/dz,
surface decay constants are complex (kappa +- i q) when A^2 < 4 M B, and the
even-parity hybrid level E_plus(L) then changes sign exactly at L = n pi/q.
M: inversion energy (eV); B: curvature (eV nm^2); A: velocity term (eV nm);
A2, B2: in-plane velocity and curvature; D: particle-hole asymmetry (eV nm^2);
W: mass energy in a finite wall (eV); kappa = A/2B; q = sqrt(M/B - kappa^2).
The film is diagonalized in polynomials that vanish at both walls.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy.linalg import eigh
from scipy.optimize import brentq, newton
from scipy.integrate import quad
from scipy.constants import k as k_boltzmann, e as e_charge

M, B, A = 0.20, 0.20, 0.10
A2, B2 = 0.35, 0.50
D_rough, W_rough, field = -0.12, 4.0, 0.01   # eV nm^2, eV, V/nm
N = 48                                       # polynomials per component


def make_basis(edges):
    """Quadrature nodes, weights, functions and slopes on [-1, 1]."""
    x0, w0 = leggauss(64)
    x = np.concatenate([(b - a) / 2 * x0 + (a + b) / 2
                        for a, b in zip(edges[:-1], edges[1:])])
    w = np.concatenate([(b - a) / 2 * w0
                        for a, b in zip(edges[:-1], edges[1:])])
    P = legvander(x, N + 1)
    n = np.arange(N)
    scale = 1 / np.sqrt(4 * n + 6)
    phi = (P[:, :N] - P[:, 2:N + 2]) * scale
    dphi = -(2 * n + 3) * P[:, 1:N + 1] * scale
    return x, w, phi, dphi


PLAIN = make_basis([-1.0, 1.0])


def film(L, m=M, a=A, d=0.0, eF=0.0, basis=PLAIN, mass=None):
    """Hamiltonian and overlap matrices, upper component first."""
    x, w, phi, dphi = basis
    z = x * L / 2
    wcol = w[:, None]
    S = phi.T @ (wcol * phi) * L / 2
    K = dphi.T @ (wcol * dphi) * 2 / L
    G = phi.T @ (wcol * dphi)
    G = (G - G.T) / 2
    mass_z = np.full_like(z, m) if mass is None else mass(z)
    Mm = phi.T @ ((w * mass_z)[:, None] * phi) * L / 2
    V = phi.T @ ((w * eF * z)[:, None] * phi) * L / 2
    H = np.block([[-Mm + (B + d) * K + V, -1j * a * G],
                  [-1j * a * G, Mm + (d - B) * K + V]])
    O = np.zeros_like(S)
    return H, np.block([[S, O], [O, S]])


index = np.arange(N)
EVEN = np.concatenate([index[0::2], N + index[1::2]])
ODD = np.concatenate([index[1::2], N + index[0::2]])


def levels(H, S, sector=None):
    if sector is not None:
        H, S = H[np.ix_(sector, sector)], S[np.ix_(sector, sector)]
    return eigh(H, S, eigvals_only=True)


def E_plus(L, m=M, a=A):
    """Even-parity level next to half filling, followed continuously in L."""
    return levels(*film(L, m, a), EVEN)[N // 2]


def E_first(L, a=A):
    """Derived first-order energy, valid for complex and real decay."""
    kap = a / (2 * B)
    qc = np.sqrt(complex(M / B - kap**2))
    s = np.sin(qc * L)
    return (a * M / B * s / (qc * np.sinh(kap * L) - kap * s)).real


kappa = A / (2 * B)
q = np.sqrt(M / B - kappa**2)
A_critical = 2 * np.sqrt(M * B)

# Decay constants from the differential equation written as a linear system
tz = np.diag([1.0, -1.0]).astype(complex)
tx = np.array([[0, 1], [1, 0]], complex)
for a in (0.10, 0.39, 0.41, 0.50):
    companion = np.block([[np.zeros((2, 2)), np.eye(2)],
                          [-M / B * np.eye(2), -1j * a / B * (tz @ tx)]])
    mu = np.linalg.eigvals(companion)
    root = np.sqrt(complex(a**2 - 4 * M * B))
    for lam in ((a + root) / (2 * B), (a - root) / (2 * B)):
        assert np.min(abs(mu + lam)) < 1e-10
        assert np.min(abs(mu - lam)) < 1e-10
    assert (np.max(abs(mu.imag)) > 1e-6) == (a < A_critical)

# Bulk band edge
kz = np.linspace(0, 3, 300001)
bulk_edge = np.min(np.sqrt((-M + B * kz**2)**2 + (A * kz)**2))
assert abs(bulk_edge - A * q) < 1e-9

# Blind search for zeros of the signed level
scan = np.arange(1.5, 15.01, 0.1)
values = np.array([E_plus(L) for L in scan])
zeros = [brentq(E_plus, scan[i], scan[i + 1], xtol=1e-12)
         for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0]
L_n = np.arange(1, 5) * np.pi / q
assert len(zeros) == 4 and np.allclose(zeros, L_n, atol=1e-7, rtol=0)
slopes = []
for n, L in enumerate(L_n, 1):
    slope = (E_plus(L + 1e-4) - E_plus(L - 1e-4)) / 2e-4
    formula = (-1)**n * A * M / B / np.sinh(kappa * L)
    assert abs(slope / formula - 1) < 1e-5
    slopes.append(slope)

# Controls: real or equal decay constants, and no inversion, give no closing
for m, a in ((M, 0.50), (M, A_critical), (-M, A)):
    assert min(E_plus(L, m, a) for L in np.arange(1.5, 12.01, 0.25)) > 1e-8
assert abs(E_first(12.0, 0.50) / E_plus(12.0, M, 0.50) - 1) < 0.02


def secular(E, L):
    """Mismatch of the even-parity wall condition for a conjugate pair."""
    total = (A**2 - 2 * M * B) / B**2
    product = (M**2 - E**2) / B**2
    lam = np.sqrt((total + np.sqrt(complex(total**2 - 4 * product))) / 2)
    return ((M + E + B * lam**2) / lam * np.tanh(lam * L / 2)).imag


for L in (3.0, 5.0, 8.0, 10.0):
    E = newton(secular, E_first(L), args=(L,), tol=1e-14, maxiter=100)
    H, S = film(L)
    assert abs(E - E_plus(L)) < 1e-9
    assert abs(levels(H, S, ODD)[N // 2 - 1] + E) < 1e-9

# Leading correction and thick-film form
L_thick = 8.5 * np.pi / q
E0 = E_first(L_thick)
correction = (E_plus(L_thick) - E0) / E0**2
assert abs(correction * 2 * M + 1) < 0.05
prefactor = 2 * A * M / (B * q)
thick = prefactor * np.exp(-kappa * L_thick) * np.sin(q * L_thick)
assert abs(thick / E_plus(L_thick) - 1) < 0.005

# Full four-band film at finite in-plane wavevector
for L, kp in ((5.0, 0.1), (L_n[1], 0.2), (8.0, 0.4)):
    m = M - B2 * kp**2
    Hp, S = film(L, m, A)
    Hm, _ = film(L, m, -A)
    X = np.roll(S, N, axis=0)
    H4 = np.block([[Hp, A2 * kp * X], [A2 * kp * X, Hm]])
    S4 = np.kron(np.eye(2), S)
    eps = np.min(abs(levels(Hp, S)))
    E4 = np.min(abs(levels(H4, S4)))
    assert abs(E4 - np.hypot(eps, A2 * kp)) < 1e-9


def film_gap(L):
    """Smallest gap over all in-plane wavevectors (E >= A2 k bounds them)."""
    k_max = abs(E_plus(L)) / A2
    return 2 * min(np.hypot(np.min(abs(levels(*film(L, M - B2 * kp**2), EVEN))),
                            A2 * kp) for kp in np.linspace(0, k_max, 31))


# Particle-hole asymmetry
kappa_D = A / (2 * np.sqrt(B**2 - D_rough**2))
q_D = np.sqrt(M / B - kappa_D**2)
L_D = np.arange(1, 4) * np.pi / q_D


def asym_pair(L):
    H, S = film(L, d=D_rough)
    return levels(H, S, EVEN)[N // 2], levels(H, S, ODD)[N // 2 - 1]


for L in L_D:
    assert np.allclose(asym_pair(L), D_rough * M / B, atol=1e-8, rtol=0)
    before, after = asym_pair(L - 0.05), asym_pair(L + 0.05)
    assert (before[0] - before[1]) * (after[0] - after[1]) < 0
gap_D5 = abs(np.subtract(*asym_pair(5.0)))

# Penetration into walls of finite mass
p = np.sqrt(W_rough / B + kappa**2)
L_soft = L_n - 2 * np.arctan(q / p) / q


def soft_level(L):
    box = L + 3.0
    basis = make_basis([-1.0, -L / box, L / box, 1.0])
    H, S = film(box, basis=basis,
                mass=lambda z: np.where(abs(z) < L / 2, M, -W_rough))
    return np.min(abs(levels(H, S, EVEN)))


for n in (0, 1):
    assert soft_level(L_soft[n]) < 2e-4
    assert soft_level(L_n[n]) > 5e-3


# Perpendicular field at the second closing
def field_split(eF):
    E = levels(*film(L_n[1], eF=eF))
    return E[N] - E[N - 1]


def density(z):
    return np.exp(-2 * kappa * z) * np.sin(q * z)**2


norm = quad(density, 0, L_n[1])[0]
offset = quad(lambda z: (z - L_n[1] / 2) * density(z), 0, L_n[1])[0] / norm
assert abs(field_split(1e-4) / (2e-4 * abs(offset)) - 1) < 1e-3

kT = k_boltzmann * 300 / e_charge
L_thermal = np.log(2 * prefactor / kT) / kappa

print(f"Inversion energy M = {M:.2f} eV")
print(f"Curvature B = {B:.2f} eV nm^2")
print(f"Velocity term A = {A:.2f} eV nm")
print(f"In-plane A2 = {A2:.2f} eV nm, B2 = {B2:.2f} eV nm^2")
print(f"Critical A for complex decay = {A_critical:.3f} eV nm")
print(f"kappa = {kappa:.4f} 1/nm")
print(f"q = {q:.4f} 1/nm")
print(f"Decay length 1/kappa = {1 / kappa:.3f} nm")
print(f"Bulk band edge A q = {1e3 * bulk_edge:.2f} meV")
print(f"Thick-film energy prefactor = {1e3 * prefactor:.1f} meV")
for n in range(4):
    print(f"Closing {n + 1}: L = {zeros[n]:.4f} nm, "
          f"slope = {1e3 * slopes[n]:.2f} meV/nm")
for L in range(3, 11):
    E = E_plus(L)
    print(f"L = {L} nm: E_plus = {1e3 * E:.2f} meV, first-order = "
          f"{1e3 * E_first(L):.2f} meV,")
    print(f"   Gamma gap = {2e3 * abs(E):.2f} meV, "
          f"film gap = {1e3 * film_gap(L):.2f} meV")
print(f"Correction coefficient at {L_thick:.2f} nm = {correction:.3f} 1/eV")
print(f"Predicted coefficient -1/(2M) = {-1 / (2 * M):.3f} 1/eV")
print(f"Asymmetry D (rough) = {D_rough:.2f} eV nm^2")
print(f"With D: crossing energy = {1e3 * D_rough * M / B:.1f} meV")
print("With D: closings = " + ", ".join(f"{L:.3f}" for L in L_D) + " nm")
print(f"With D: Gamma gap at 5 nm = {1e3 * gap_D5:.2f} meV")
print(f"Wall mass W (rough) = {W_rough:.1f} eV")
print("Finite wall: closings = "
      + ", ".join(f"{L:.3f}" for L in L_soft) + " nm")
print(f"Finite wall: shift of each closing = {L_soft[0] - L_n[0]:.3f} nm")
print(f"Perpendicular field = {field * 10:.2f} MV/cm")
print(f"Zero-mode offset from centre, closing 2 = {abs(offset):.3f} nm")
print(f"Field splitting at Gamma, closing 2 = {1e3 * field_split(field):.2f} meV")
print(f"Thermal energy at 300 K = {1e3 * kT:.2f} meV")
print(f"Gap envelope equals thermal energy at L = {L_thermal:.2f} nm")
print("PASS")
```

It prints:

```
Inversion energy M = 0.20 eV
Curvature B = 0.20 eV nm^2
Velocity term A = 0.10 eV nm
In-plane A2 = 0.35 eV nm, B2 = 0.50 eV nm^2
Critical A for complex decay = 0.400 eV nm
kappa = 0.2500 1/nm
q = 0.9682 1/nm
Decay length 1/kappa = 4.000 nm
Bulk band edge A q = 96.82 meV
Thick-film energy prefactor = 206.6 meV
Closing 1: L = 3.2446 nm, slope = -110.73 meV/nm
Closing 2: L = 6.4892 nm, slope = 41.09 meV/nm
Closing 3: L = 9.7339 nm, slope = -17.68 meV/nm
Closing 4: L = 12.9785 nm, slope = 7.81 meV/nm
L = 3 nm: E_plus = 30.78 meV, first-order = 31.81 meV,
   Gamma gap = 61.55 meV, film gap = 61.55 meV
L = 4 nm: E_plus = -58.24 meV, first-order = -51.19 meV,
   Gamma gap = 116.47 meV, film gap = 116.47 meV
L = 5 nm: E_plus = -72.28 meV, first-order = -55.13 meV,
   Gamma gap = 144.56 meV, film gap = 144.56 meV
L = 6 nm: E_plus = -22.93 meV, first-order = -20.97 meV,
   Gamma gap = 45.86 meV, film gap = 45.86 meV
L = 7 nm: E_plus = 17.56 meV, first-order = 18.37 meV,
   Gamma gap = 35.11 meV, film gap = 35.11 meV
L = 8 nm: E_plus = 29.53 meV, first-order = 30.47 meV,
   Gamma gap = 59.06 meV, film gap = 59.06 meV
L = 9 nm: E_plus = 14.66 meV, first-order = 14.89 meV,
   Gamma gap = 29.32 meV, film gap = 29.32 meV
L = 10 nm: E_plus = -4.35 meV, first-order = -4.30 meV,
   Gamma gap = 8.69 meV, film gap = 8.69 meV
Correction coefficient at 27.58 nm = -2.438 1/eV
Predicted coefficient -1/(2M) = -2.500 1/eV
Asymmetry D (rough) = -0.12 eV nm^2
With D: crossing energy = -120.0 meV
With D: closings = 3.307, 6.614, 9.922 nm
With D: Gamma gap at 5 nm = 71.25 meV
Wall mass W (rough) = 4.0 eV
Finite wall: closings = 2.805, 6.049, 9.294, 12.539 nm
Finite wall: shift of each closing = -0.440 nm
Perpendicular field = 0.10 MV/cm
Zero-mode offset from centre, closing 2 = 1.258 nm
Field splitting at Gamma, closing 2 = 25.06 meV
Thermal energy at 300 K = 25.85 meV
Gap envelope equals thermal energy at L = 11.09 nm
PASS
```
